# Exciton in a thin quantum well: finite-width correction and scaling

## 1. Model

- Electron and hole each occupy the lowest subband, with normalised real envelopes $f_e(z_e)$, $f_h(z_h)$. The bands are parabolic, the in-plane reduced mass is $\mu$, the relative permittivity $\varepsilon_r$ is uniform, and image charges are left out.
- SI units, with $a_B=4\pi\varepsilon_0\varepsilon_r\hbar^2/(\mu e^2)$ and $Ry^*=\hbar^2/(2\mu a_B^2)$.
- $E_b>0$ is the sum of the two subband energies minus the exciton energy, both counted from the gap.
- Trial function: $f_e f_h\,e^{-\rho/\lambda}$. Its minimum energy gives a lower bound on the binding energy of this model. Below, $E_b$ denotes that bound.

## 2. Dimensional analysis

Hard walls at distance $L$ give envelopes $\sqrt{2/L}\,\sin(\pi z/L)$, free of the masses. What remains is $\hbar^2/\mu$, $e^2/(4\pi\varepsilon_0\varepsilon_r)$ and $L$, hence
$$E_b=Ry^*\,f(L/a_B),\qquad Ry^*\propto\mu/\varepsilon_r^2,\qquad L/a_B\propto L\mu/\varepsilon_r .$$
Small $L$, small $\mu$ and large $\varepsilon_r$ are therefore the same regime of $f$.

## 3. Form factor and trial energy

The in-plane Fourier transform of $1/\sqrt{\rho^2+z^2}$ is $2\pi e^{-q|z|}/q$. Averaging over the envelopes multiplies the two-dimensional Coulomb kernel by
$$F=\langle e^{-q|z_e-z_h|}\rangle .$$
For hard walls, $t=|z_e-z_h|/L$ has the density
$$p(t)=(1-t)(2+\cos2\pi t)+\tfrac{3}{2\pi}\sin2\pi t,\qquad 0\le t\le1 .$$
With $Q=qL$ and $D=Q^2+4\pi^2$, integrating $p(t)e^{-Qt}$ gives
$$F(Q)=\frac{3Q+8\pi^2/Q}{D}-2\left(\frac{4\pi^2}{QD}\right)^2(1-e^{-Q}).$$
Limits: $F\to1-cQ$ for small $Q$ and $F\to3/Q$ for large $Q$, where
$$c=\frac{\langle|z_e-z_h|\rangle}{L}=\frac13-\frac{5}{4\pi^2}=0.207.$$

The normalised density $\frac{2}{\pi\lambda^2}e^{-2\rho/\lambda}$ has the transform $(1+q^2\lambda^2/4)^{-3/2}$. Put $x=a_B/\lambda$, $w=L/\lambda$ and $q\lambda/2=\tan\theta$. The trial energy, relative to the subband energies, is
$$\frac{\mathcal E}{Ry^*}=x^2-4x\,h(w),\qquad h(w)=\int_0^{\pi/2}F(2w\tan\theta)\cos\theta\,d\theta .$$
Setting $d\mathcal E/dx=0$ at fixed $L$ gives $x=2k$ with
$$k(w)=\frac{d(wh)}{dw}=3\int_0^{\pi/2}F(2w\tan\theta)\sin^2\theta\cos\theta\,d\theta .$$
The whole curve then follows with $w$ as parameter:
$$\frac{L}{a_B}=\frac{w}{2k},\qquad \frac{E_b}{Ry^*}=4k(2h-k).$$
Since $k$ falls with $w$, each $L$ has one stationary point. It is the minimum, because $\mathcal E$ is negative at small $x$ and tends to $+\infty$ at large $x$.

## 4. Thin well: $L\ll a_B$

At $L=0$, $F=1$ and $h=k=1$, so $\lambda=a_B/2$ and $E_b=4Ry^*$.

To first order in $w$, $h=1-2cw$. The energy becomes $x^2(1+8cL/a_B)-4x$. Minimising it and keeping first order in $L/a_B$ gives
$$\boxed{E_b=4Ry^*\left(1-\frac{8\langle|z_e-z_h|\rangle}{a_B}\right)},\qquad \lambda=\frac{a_B}{2}\left(1+\frac{8\langle|z_e-z_h|\rangle}{a_B}\right).$$

A bound holds at any width. Because $e^{-s}\ge1-s$, one has $h\ge1-2cw$. Minimising the resulting quadratic gives
$$\frac{4Ry^*}{1+8\langle|z_e-z_h|\rangle/a_B}\le E_b\le4Ry^* .$$
The upper limit follows from $F\le1$. The bounds hold for any envelopes with finite $\langle|z_e-z_h|\rangle$; the boxed formula holds to first order when both envelopes are confined to a common width much smaller than $a_B$.

With hard walls at fixed $L$, the leading term scales as $\mu/\varepsilon_r^2$ and its relative correction as $\mu/\varepsilon_r$.

## 5. Wide well: $L\gg a_B$

Now $\lambda\ll L$, and the tail $F\to3/Q$ produces a logarithm. Define
$$K=\lim_{M\to\infty}\left(\int_0^M F\,dQ-3\ln M\right)=3\gamma+\int_0^1\frac{p(t)-3}{t}\,dt=−2.03,$$
with $\gamma$ Euler's constant. Splitting the $Q$ integral between small $Q$ and the tail gives
$$2wh\to3\ln(4w)-3+K .$$
Minimising $a_B^2/\lambda^2-(2a_B/L)\,[3\ln(4L/\lambda)-3+K]$ yields $\lambda^2=a_BL/3$ and
$$E_b\to Ry^*\frac{a_B}{L}\left[3\ln\frac{3L}{a_B}+C\right],\qquad C=12\ln2+2K-9=−4.74.$$
The prefactor $Ry^*a_B=e^2/(8\pi\varepsilon_0\varepsilon_r)$ is free of $\mu$, so a heavy mass enters through the logarithm.

This limit belongs to the separable trial function. For isotropic masses, a packet of the bulk ground state fits into the well at a confinement cost that vanishes as $L\to\infty$. Without the restriction to the lowest subbands, the binding energy then tends to at least $Ry^*$, whereas the separable result tends to zero.

## 6. Barrier height

Let both carriers have mass $m=2\mu$, the same in well and barrier, and the same finite band offset $U$.

**High barrier**, $L\gg\delta=\hbar/\sqrt{2mU}$. To first order in $\delta/L$, the inner cosine, continued into the barrier, has its node at a distance $\delta$ outside each wall, and
$$\langle|z_e-z_h|\rangle=c(L+2\delta).$$

**Low barrier**, $mUL^2/\hbar^2\ll1$. The well acts as $-UL\,\delta_D(z)$, with $\delta_D$ the Dirac function. The density is $\kappa e^{-2\kappa|z|}$ with $\kappa=mUL/\hbar^2$. For two independent carriers with the same cumulative distribution $N(z)$,
$$\langle|z_e-z_h|\rangle=2\int N(1-N)\,dz=\frac{3}{4\kappa}=\frac{3\hbar^2}{4mUL}.$$
Thinning the well now increases the separation and, while $1/\kappa\ll a_B$, reduces the first-order binding.

**In between**, the density is proportional to $\cos^2(2\varphi z/L)$ inside and continues as $e^{-2\kappa|z|}$ outside, with
$$\varphi=\varphi_0\cos\varphi,\qquad \varphi_0=\frac{L}{2\delta},\qquad \kappa=\frac{2}{L}\varphi\tan\varphi .$$
The integral over $N(1-N)$ again gives the mean separation.

## 7. Crossovers

1. *Leakage to confinement.* Equating $3\hbar^2/(4mUL)$ with $cL$ gives $L_\times=\sqrt{3/(4c)}\;\hbar/\sqrt{mU}$.
2. *End of the linear regime.* With hard walls, the first-order correction equals the leading term at $L_1=a_B/(8c)=0.605\,a_B$.
3. *Separable to bulk-like.* $F(qL)$ falls with $L$ at every $q>0$, so the hard-wall $E_b$ falls steadily. It passes $Ry^*$ between $L=4.37\,a_B$ and $L=5.64\,a_B$.

## 8. Numbers: a model InGaAs/InP well of 3 nm

Inputs: the uniform $\varepsilon_r$ is assumed equal to the compiled static value of InP, 12.34 (300 K; Rakita 2019). The carrier mass $m=0.08\,m_e$ and the offset $U=0.3$ eV are assumed. The results are those of the model.

| Quantity | Value |
|---|---|
| $a_B$ | 16.3 nm |
| $Ry^*$ | 3.57 meV |
| $L/a_B$ | 0.184 |
| $4Ry^*$ | 14.3 meV |
| Hard walls: $\langle\lvert z_e-z_h\rvert\rangle$ | 0.620 nm |
| Hard walls: first-order $E_b$ | 9.95 meV |
| Hard walls: lower bound of Section 4 | 11.0 meV |
| Hard walls: minimised $E_b$ | 11.5 meV |
| Hard walls: minimising $\lambda$ | 9.94 nm |
| Offset $U$: $\langle\lvert z_e-z_h\rvert\rangle$ | 1.57 nm |
| Offset $U$: lower bound of Section 4 | 8.07 meV |
| $L_\times$ | 3.39 nm |
| $L_1$ | 9.87 nm |

With hard walls the well lies below $L_1$, and the minimised binding exceeds the first-order value. With the assumed offset, $L<L_\times$: the mean separation is more than twice the hard-wall value, so the hard-wall energies do not carry over to that case. The bound in the table then replaces them.